# Oxygen-vacancy energy in ZnO between the oxygen-rich and zinc-rich limits

## Problem

Zinc oxide has a formation enthalpy of $-3.6$ eV per ZnO formula unit, measured from zinc metal and oxygen gas. One oxygen atom is taken out of the crystal, leaving a neutral vacancy, and is handed to the surroundings. The energy this costs depends on what the surroundings contain. At the oxygen-rich limit the crystal coexists with O$_2$; at the zinc-rich limit it coexists with zinc metal.

A supercell calculation supplies the energy difference between a cell with one vacancy and the same cell without it. For a 72-atom cell take this difference to be $9.2$ eV, on an energy scale where half an O$_2$ molecule has energy $-5.0$ eV and a zinc atom in the metal has energy $-1.5$ eV. These are chosen model parameters.

1. By how much does the vacancy formation energy change between the two limits, and in which direction?
2. Does the answer depend on the size of the supercell?
3. How much of the change remains for a film at 600 K, when the oxygen-rich side is O$_2$ gas at 1 atm or at $10^{-3}$ Torr?

In questions 1 and 2 all energies are static, or zero-kelvin values that include zero-point motion. The solids are crystalline and in equilibrium with their surroundings, and the work done against external pressure is dropped.

## First estimate by scaling

The two limits share the same crystal and the same vacancy. What differs is the fate of the removed atom. The energy scale that distinguishes an oxygen atom bound to zinc from one in O$_2$ is the formation enthalpy, so the change should have the form

$$
|\text{change}| = c\,|\Delta H|,
$$

with $c$ a pure number of order one. The sign follows from chemistry: zinc metal binds the released oxygen, which repays part of the cost of removing it. The formation energy must therefore fall towards the zinc-rich side.

Scaling does not fix $c$. A simple guess shares the enthalpy equally between the two atoms of the formula unit, so that $c=1/2$ and the fall is $3.6/2=1.8$ eV.

For question 3, the chemical potential of an ideal gas varies as $kT\ln p$ per molecule, hence as $\tfrac12kT\ln p$ per oxygen atom. At 600 K, $kT=0.0517$ eV, and a tenfold drop in pressure lowers the chemical potential per oxygen atom by

$$
\tfrac12(0.0517\ \text{eV})\ln 10\approx0.06\ \text{eV}.
$$

From 1 atm, which is 760 Torr, to $10^{-3}$ Torr there are nearly six decades, or about $0.35$ eV. The estimate suggests a correction of about a tenth of $|\Delta H|$.

## Exact solution of the static problem

### The formation energy

Let $E_{\rm perf}$ and $E_{\rm def}$ be the energies of the supercell without and with the vacancy. The removed atom is not destroyed; it enters a reservoir, where adding one oxygen atom costs the chemical potential $\mu_{\rm O}$. The final energy is $E_{\rm def}+\mu_{\rm O}$ and the initial one is $E_{\rm perf}$, so

$$
E_f=E_{\rm def}-E_{\rm perf}+\mu_{\rm O}.
$$

The term $\mu_{\rm O}$ enters with a plus sign because the reservoir gains an atom. No electron is exchanged with the crystal, since the vacancy is neutral, and the Fermi level does not appear.

It is convenient to measure chemical potentials from the elements:

$$
\mu_{\rm O}=\tfrac12E_{{\rm O}_2}+\Delta\mu_{\rm O},\qquad
\mu_{\rm Zn}=E_{\rm Zn}+\Delta\mu_{\rm Zn}.
$$

Here $E_{\rm Zn}$ is the energy per atom of the metal. The formation energy becomes

$$
E_f=E_{\rm def}-E_{\rm perf}+\tfrac12E_{{\rm O}_2}+\Delta\mu_{\rm O}.
$$

It is a straight line in $\Delta\mu_{\rm O}$ with slope one, because one oxygen atom is removed.

### The range of the chemical potential

In equilibrium with ZnO, moving one zinc and one oxygen atom from the reservoirs into the crystal costs nothing. If it released energy, the crystal would grow; if it cost energy, the crystal would decompose. Hence

$$
\mu_{\rm Zn}+\mu_{\rm O}=E_{\rm ZnO},
$$

where $E_{\rm ZnO}$ is the crystal energy per formula unit. Inserting the definitions and moving the elemental energies to the right gives

$$
\Delta\mu_{\rm Zn}+\Delta\mu_{\rm O}
=E_{\rm ZnO}-E_{\rm Zn}-\tfrac12E_{{\rm O}_2}
=\Delta H.
$$

The last equality is the definition of the formation enthalpy when pressure-volume work is dropped.

Two inequalities limit the range. If $\mu_{\rm O}$ exceeded $\tfrac12E_{{\rm O}_2}$, oxygen would lower its energy by leaving the reservoir and forming O$_2$. If $\mu_{\rm Zn}$ exceeded $E_{\rm Zn}$, metal would precipitate. Therefore

$$
\Delta\mu_{\rm O}\le0,\qquad \Delta\mu_{\rm Zn}\le0.
$$

The equilibrium condition gives $\Delta\mu_{\rm Zn}=\Delta H-\Delta\mu_{\rm O}$. The second inequality then reads $\Delta H-\Delta\mu_{\rm O}\le0$, that is, $\Delta\mu_{\rm O}\ge\Delta H$. Together,

$$
\Delta H\le\Delta\mu_{\rm O}\le0.
$$

The upper end is the oxygen-rich limit. The lower end, where $\Delta\mu_{\rm Zn}=0$, is the zinc-rich limit. At that end the oxygen chemical potential carries the whole enthalpy, because zinc sits at its metallic value.

### The change

Evaluating $E_f$ at the two ends,

$$
E_f^{\rm O\text{-}rich}=E_{\rm def}-E_{\rm perf}+\tfrac12E_{{\rm O}_2},
$$

$$
E_f^{\rm Zn\text{-}rich}=E_{\rm def}-E_{\rm perf}+\tfrac12E_{{\rm O}_2}+\Delta H.
$$

Subtracting the first from the second cancels the supercell and molecular energies:

$$
\boxed{E_f^{\rm Zn\text{-}rich}-E_f^{\rm O\text{-}rich}=\Delta H=-3.6\ \text{eV}.}
$$

This equals $-0.132$ hartree, or $-347$ kJ/mol. For the 72-atom cell the two energies are

$$
E_f^{\rm O\text{-}rich}=9.2-5.0=4.2\ \text{eV},
$$

$$
E_f^{\rm Zn\text{-}rich}=9.2-5.0-3.6=0.6\ \text{eV}.
$$

### The same result from balanced reactions

Let the supercell contain $N$ formula units. With oxygen in excess, the released atom becomes half a molecule:

$$
{\rm Zn}_N{\rm O}_N\rightarrow{\rm Zn}_N{\rm O}_{N-1}+\tfrac12{\rm O}_2.
$$

With zinc in excess, it combines with an atom of the metal:

$$
{\rm Zn}_N{\rm O}_N+{\rm Zn}\rightarrow{\rm Zn}_N{\rm O}_{N-1}+{\rm ZnO}.
$$

The second reaction is the first followed by ${\rm Zn}+\tfrac12{\rm O}_2\rightarrow{\rm ZnO}$, whose energy is $\Delta H$. The vacancy is as hard to make as before, but the removed atom now forms new oxide.

This picture was tested numerically without assigning chemical potentials. A fixed set of zinc and oxygen atoms was distributed among metal, O$_2$ and ZnO so as to minimize the total energy, once with a defective 72-atom supercell present and once without it. The difference was $4.20$ eV with oxygen in excess and $0.60$ eV with zinc in excess, in agreement with the formulas.

### Supercell size

A vacancy interacts with its periodic images, so $E_{\rm def}-E_{\rm perf}$ can depend on the cell. To represent such a dependence, let the difference for a 192-atom cell be $9.1$ eV instead of $9.2$ eV. The formation energies become $9.1-5.0=4.1$ eV and $4.1-3.6=0.5$ eV. Both fall by $0.1$ eV, and their difference remains $-3.6$ eV.

The cancellation requires the same cell, geometry and method at both limits. It does not make either formation energy accurate. An error in $\Delta H$, by contrast, does not cancel: it enters the change in full. If a calculation uses its own total energies for ZnO, zinc and O$_2$, the change it gives is its own computed $\Delta H$, which may differ from the measured enthalpy.

## Other compositions and competing phases

For an oxide M$_x$O$_y$, equilibrium reads

$$
x\Delta\mu_{\rm M}+y\Delta\mu_{\rm O}=\Delta H,
$$

with $\Delta H$ per formula unit. At the metal-rich limit $\Delta\mu_{\rm M}=0$, so $\Delta\mu_{\rm O}=\Delta H/y$. At the oxygen-rich limit it is zero. If no other compound intervenes, the change is therefore

$$
E_f^{\rm M\text{-}rich}-E_f^{\rm O\text{-}rich}=\frac{\Delta H}{y}.
$$

A model M$_2$O$_3$ with $\Delta H=-9.0$ eV gives $-9.0/3=-3.0$ eV, which the closed-system minimization also returned. Zinc oxide shows the full enthalpy because its formula unit contains one oxygen atom.

A competing compound can shorten the range. Suppose a peroxide ZnO$_2$ has formation enthalpy $\Delta H_{\rm p}$. It does not precipitate as long as its atoms gain nothing by forming it:

$$
\Delta\mu_{\rm Zn}+2\Delta\mu_{\rm O}\le\Delta H_{\rm p}.
$$

Subtracting the ZnO condition $\Delta\mu_{\rm Zn}+\Delta\mu_{\rm O}=\Delta H$ from both sides leaves

$$
\Delta\mu_{\rm O}\le\Delta H_{\rm p}-\Delta H.
$$

For a trial value $\Delta H_{\rm p}=-3.4$ eV the right side is $+0.2$ eV. The bound set by O$_2$, $\Delta\mu_{\rm O}\le0$, is stricter, and the change stays at $-3.6$ eV. For $\Delta H_{\rm p}=-4.0$ eV the right side is $-0.4$ eV. The oxygen-rich end moves down to this value, and the change becomes

$$
-3.6-(-0.4)=-3.2\ \text{eV}.
$$

The minimization with the peroxide included gave the same two results. The full $3.6$ eV thus requires that the peroxide enthalpy per formula unit be no more negative than that of ZnO.

## Solution of the thermal model

At 600 K free energies replace energies. The model treats O$_2$ as an ideal gas of rigid rotors with a harmonic vibration, all in the electronic ground state, and the vibrations of the solids as independent harmonic oscillators. The gas translation and rotation are taken in their classical form, which is accurate here because $kT$ is much larger than their level spacings.

### Oxygen gas

For $N$ identical molecules with single-molecule partition function $Z$, the free energy is $F=-kT\ln(Z^N/N!)$. Stirling's formula gives $\ln N!\approx N\ln N-N$, so

$$
F=-NkT\ln Z+kT(N\ln N-N).
$$

Differentiating with respect to $N$ at fixed volume and temperature,

$$
\mu_{{\rm O}_2}=-kT\ln Z+kT\ln N=-kT\ln\frac{Z}{N}.
$$

The factors of $Z$ are:

- translation, $V/\lambda^3$, with $\lambda=h/\sqrt{2\pi MkT}$ and $M$ the molecular mass;
- rotation, $kT/(2B)$, for levels $BJ(J+1)$ with $J$ the rotational quantum number without spin, where the factor 2 appears because $^{16}$O$_2$ in its ground electronic state has odd $J$ only;
- vibration, $1/(1-e^{-\varepsilon/kT})$, with $\varepsilon$ the vibrational quantum and zero-point energy kept in $E_{{\rm O}_2}$;
- electron spin, 3, for the triplet ground state.

The ideal-gas law gives $V/N=kT/p$. One oxygen atom carries half the molecular chemical potential, hence

$$
\Delta\mu_{\rm O}(T,p)=-\frac{kT}{2}
\ln\left[\frac{3kT}{p\lambda^3}\,
\frac{kT}{2B}\,
\frac{1}{1-e^{-\varepsilon/kT}}\right].
$$

With a rough bond length of $0.121$ nm, which fixes $B$, and $\varepsilon=0.196$ eV, the value at 600 K and 1 atm is $-0.61$ eV. At fixed temperature the pressure enters through the logarithm alone, so at $10^{-3}$ Torr

$$
\Delta\mu_{\rm O}=-0.61+\tfrac12(0.0517)\ln\frac{10^{-3}}{760}
=-0.61-0.35=-0.96\ \text{eV}.
$$

### Vibrations of the solids

An oscillator with quantum $\varepsilon$ has levels $n\varepsilon$ above its zero-point energy. Summing the geometric series of Boltzmann factors gives its thermal free energy:

$$
f(\varepsilon)=-kT\ln\sum_{n=0}^{\infty}e^{-n\varepsilon/kT}
=kT\ln(1-e^{-\varepsilon/kT}).
$$

Take three modes of 17 meV per atom of zinc metal. For each ZnO unit take three zinc-like modes of 15 meV and three oxygen-like modes of 55 meV. These are rough values. The difference between the oxide and the metal is

$$
F_{\rm ZnO}-F_{\rm Zn}=3\left[f(15)+f(55)-f(17)\right]=-0.082\ \text{eV},
$$

with arguments in meV. This small difference is sensitive to the chosen modes: a metal mode of 13 meV instead of 17 meV would bring it to about $-0.05$ eV. Measured entropies and heat capacities of ZnO and zinc give about $-0.02$ eV at 600 K, so the rough modes make the fall calculated below too large by about 0.06 eV. The vacancy removes three oxygen-like modes; if the others are unchanged, it adds $F_{\rm vac}=-3f(55)=+0.066$ eV to its own formation free energy.

### The two limits at 600 K

With oxygen gas as the reservoir,

$$
E_f(T,p)=E_{\rm def}-E_{\rm perf}+F_{\rm vac}
+\tfrac12E_{{\rm O}_2}+\Delta\mu_{\rm O}(T,p),
$$

where $E_f$ now denotes a free energy. At 1 atm this is $3.65$ eV, and at $10^{-3}$ Torr it is $3.30$ eV.

At the zinc-rich limit the metal fixes $\mu_{\rm Zn}=E_{\rm Zn}+F_{\rm Zn}$. Equilibrium with ZnO then requires $\mu_{\rm O}=E_{\rm ZnO}+F_{\rm ZnO}-E_{\rm Zn}-F_{\rm Zn}$. Subtracting $\tfrac12E_{{\rm O}_2}$,

$$
\Delta\mu_{\rm O}^{\rm Zn\text{-}rich}=\Delta H+F_{\rm ZnO}-F_{\rm Zn}
=-3.6-0.082=-3.68\ \text{eV}.
$$

The formation free energy is $4.2+0.066-3.682\approx0.58$ eV. The term $F_{\rm vac}$ is common to both limits and cancels, so the change is

$$
\Delta G(T,p)=\Delta H+F_{\rm ZnO}-F_{\rm Zn}-\Delta\mu_{\rm O}(T,p).
$$

Starting from O$_2$ at 1 atm this is $-3.68+0.61=-3.07$ eV. Starting from the film pressure it is $-3.68+0.96=-2.72$ eV.

One may ask which O$_2$ pressure would correspond to the zinc-rich limit. Setting $\Delta G(T,p)=0$, and using the logarithmic pressure dependence with $p_0=1$ atm, gives

$$
\ln\frac{p}{p_0}=\frac{2\,\Delta G(T,p_0)}{kT}
=\frac{2(-3.07)}{0.0517}\approx-119.
$$

In this model the pressure is about $10^{-49}$ Torr; an error of 0.06 eV in $\Delta G$ would shift it by about one decade. This is a formal measure of oxygen activity, not a vacuum that could be produced. The zinc-rich limit is reached by supplying zinc until metal coexists with the oxide. At 600 K this requires zinc vapour at the vapour pressure of the metal, roughly $5\times10^{-3}$ Torr; at a lower zinc pressure the metal evaporates and the limit is not reached.

### Is the vacancy still dilute?

The formation energy of a single vacancy is useful if vacancies are far apart. For $n$ independent vacancies on $N_s$ sites, minimizing $nE_f-kT\ln\{N_s!/[n!(N_s-n)!]\}$ with Stirling's formula gives

$$
E_f+kT\ln\frac{n}{N_s-n}=0,
\qquad
\frac{n}{N_s}\approx e^{-E_f/kT}\quad(n\ll N_s).
$$

At the zinc-rich limit the static energy gives $9\times10^{-6}$ and the thermal one $1.3\times10^{-5}$. The thermal value inherits the error of the rough modes: with the measured $F_{\rm ZnO}-F_{\rm Zn}\approx-0.02$ eV the formation free energy is $0.64$ eV and the fraction about $4\times10^{-6}$, below the static value. All of these are small, so the dilute description is consistent for these parameters. The fractions count neutral vacancies only; charged vacancies, whose formation energy depends on the Fermi level, are not included.

## Comparison of estimate and solution

The scaling argument gives the sign and the proportionality to $\Delta H$. Its guess $c=1/2$ gives a fall of $1.8$ eV, half the exact static value. Equal sharing describes the midpoint of the allowed range, where $\Delta\mu_{\rm O}=\Delta\mu_{\rm Zn}=-1.8$ eV and the vacancy costs $4.2-1.8=2.4$ eV. Going from one limit to the other covers both halves. At each end one element sits at its elemental value and the other carries the whole enthalpy, so $c=1$.

The thermal estimate gives the $0.35$ eV between 1 atm and $10^{-3}$ Torr correctly. It misses the larger $0.61$ eV already present at 1 atm, which comes from the thermal free energy of the gas. In the model the solid vibrations act the other way by $0.08$ eV, a value uncertain by several hundredths of an eV because the mode energies are rough. Relative to the static $3.6$ eV, the fall is reduced by about 15% when it starts from 1 atm and by about 24% when it starts from the film pressure. With the measured solid term of about $-0.02$ eV the changes are $-3.01$ and $-2.66$ eV, reductions of about 16% and 26%.

For a real ZnO film, an enthalpy near $-3.6$ eV is realistic, whereas the oxygen-rich vacancy energy of 4.2 eV follows from the chosen supercell energies and is not a prediction for the material. A temperature of 600 K and $10^{-3}$ Torr of oxygen are rough deposition conditions. Under these conditions the static change of $3.6$ eV is too large by about $0.9$ eV, whereas pressure-volume work in the solid at 1 atm is about $10^{-5}$ eV per formula unit. Deposition may also break the assumption of equilibrium: a plasma supplies atomic oxygen, and slow diffusion can freeze in vacancies. In an amorphous film the vacancy energy varies from site to site. These effects are not sized here, so the vacancy fractions above are equilibrium values of the model, not predictions for a deposited film. The values behind the worked example are collected in the numerical output.

## Computed results

```
ZnO formation enthalpy (input): -3.6 eV per formula unit
Zn metal energy, arbitrary zero (input): -1.5 eV per atom
Half O2 energy, arbitrary zero (input): -5.0 eV
ZnO energy per formula unit: -10.1 eV
Supercell energy difference, 72 atoms (input): 9.2 eV
mu_O with oxygen in excess: -5.00 eV
mu_O with zinc in excess: -8.60 eV
Vacancy energy, oxygen-rich: 4.20 eV
Vacancy energy, zinc-rich: 0.60 eV
Shift, zinc-rich minus oxygen-rich: -3.60 eV
Same shift: -0.1323 hartree
Same shift: -347 kJ/mol
Energy difference, 192 atoms (input): 9.1 eV
192 atoms, oxygen-rich: 4.10 eV
192 atoms, zinc-rich: 0.50 eV
192 atoms, shift: -3.60 eV
M2O3 model enthalpy (input): -9.0 eV per formula unit
M2O3 model shift: -3.00 eV
Trial peroxide enthalpy -3.4 eV: shift -3.60 eV
Trial peroxide enthalpy -4.0 eV: shift -3.20 eV
Film temperature (input): 600 K; kT = 0.0517 eV
Film O2 partial pressure (input): 1e-03 Torr
O2 bond length (rough input): 0.121 nm
O2 vibration quantum (rough input): 0.196 eV
Zn metal mode (rough input): 17 meV
Zn-like oxide mode (rough input): 15 meV
O-like oxide mode (rough input): 55 meV
delta_mu_O of O2 gas at 1 atm: -0.61 eV
delta_mu_O of O2 gas at film pressure: -0.96 eV
Thermal vibrations, ZnO minus Zn: -0.082 eV
Thermal vibrations, vacancy: 0.066 eV
Warm vacancy energy, O2 at 1 atm: 3.65 eV
Warm vacancy energy, film O2 pressure: 3.30 eV
Warm vacancy energy, zinc-rich: 0.58 eV
Warm shift from 1 atm O2 to zinc-rich: -3.07 eV
Warm shift from film O2 to zinc-rich: -2.72 eV
log10 of formal zinc-rich O2 pressure in Torr: -48.7
Zinc-rich vacancy site fraction, static: 9.1e-06
Zinc-rich vacancy site fraction, warm: 1.3e-05
ZnO volume per formula unit (rough input): 0.024 nm^3
Pressure-volume work at 1 atm: 1.5e-05 eV
```
